# Bending of a Nanowire by a One-Sided Mismatched Shell: a numerical check

```python
"""
Result under test: a core of radius R carries, on the half |phi| < pi/2, a thin
coherent shell of thickness t*cos(phi). With equal moduli and axial misfit e
the curvature magnitude is 2*e*t/R**2.
Symbols: x = r*cos(phi); axial strain = eps0 + kappa*x, measured from the
unstrained core; e = (a_shell - a_core)/a_core; tau = t/R; E = Young's modulus;
nu = Poisson ratio. Dimensionless work uses R = 1 and e = 1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(40)


def polar_moments(phi_low, phi_high, r_low, r_high):
    """Area, first and second x-moments of a polar region, by quadrature."""
    total = np.zeros(3)
    half_angle = (phi_high - phi_low) / 2
    for node, weight in zip(GAUSS_X, GAUSS_W):
        phi = (phi_high + phi_low) / 2 + half_angle * node
        a, b = r_low(phi), r_high(phi)
        r = (a + b) / 2 + (b - a) / 2 * GAUSS_X
        w = weight * half_angle * (b - a) / 2 * GAUSS_W * r
        x = r * np.cos(phi)
        total += [w.sum(), (w * x).sum(), (w * x**2).sum()]
    return total


def beam_response(tau):
    """eps0 and kappa from force and moment balance on the true section."""
    core = polar_moments(0, 2 * np.pi, lambda p: 0.0, lambda p: 1.0)
    shell = polar_moments(-np.pi / 2, np.pi / 2, lambda p: 1.0,
                          lambda p: 1.0 + tau * np.cos(p))
    area, first, second = core + shell
    return np.linalg.solve([[area, first], [first, second]], shell[:2])


def finite_element_curvature(tau, modulus_ratio, nu, misfit):
    """Curvature with free in-plane displacements; misfit = (xx, yy, zz)."""
    n_core, n_shell, n_angle = 24, 2, 96
    angle = 2 * np.pi * np.arange(n_angle) / n_angle
    cover = np.maximum(np.cos(angle), 0.0)
    radii = [np.full(n_angle, k / n_core) for k in range(n_core + 1)]
    radii += [1.0 + tau * cover * k / n_shell for k in range(1, n_shell + 1)]
    radii = np.array(radii)
    grid = np.stack([radii * np.cos(angle), radii * np.sin(angle)], axis=-1)
    corners, in_shell = [], []
    for k in range(n_core + n_shell):
        for j in range(n_angle):
            jn = (j + 1) % n_angle
            if k >= n_core and cover[j] + cover[jn] < 1e-9:
                continue
            corners.append([grid[k, j], grid[k + 1, j],
                            grid[k + 1, jn], grid[k, jn]])
            in_shell.append(k >= n_core)
    corners, in_shell = np.array(corners), np.array(in_shell)
    flat = np.round(corners.reshape(-1, 2), 9) + 0.0
    nodes, inverse = np.unique(flat, axis=0, return_inverse=True)
    connect = np.asarray(inverse).reshape(-1, 4)
    n_el, n_dof = len(connect), 2 * len(nodes)

    # strain order: xx, yy, zz, xy (engineering shear)
    lam = nu / ((1 + nu) * (1 - 2 * nu))
    mu = 1 / (2 * (1 + nu))
    stiff = np.zeros((4, 4))
    stiff[:3, :3] = lam
    stiff[[0, 1, 2], [0, 1, 2]] += 2 * mu
    stiff[3, 3] = mu
    scale = np.where(in_shell, modulus_ratio, 1.0)
    free_strain = np.array([*misfit, 0.0])

    k_el, f_el = np.zeros((n_el, 10, 10)), np.zeros((n_el, 10))
    g = 1 / np.sqrt(3)
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    for p in (-g, g):
        for q in (-g, g):
            shape = (1 + sx * p) * (1 + sy * q) / 4
            local = np.array([sx * (1 + sy * q), sy * (1 + sx * p)]) / 4
            jac = np.einsum('an,enc->eac', local, corners)
            det = np.linalg.det(jac)
            assert det.min() > 0
            grad = np.linalg.solve(jac, np.broadcast_to(local, (n_el, 2, 4)))
            b = np.zeros((n_el, 4, 10))
            b[:, 0, 0:8:2] = grad[:, 0]
            b[:, 1, 1:8:2] = grad[:, 1]
            b[:, 3, 0:8:2] = grad[:, 1]
            b[:, 3, 1:8:2] = grad[:, 0]
            b[:, 2, 8] = 1.0
            b[:, 2, 9] = corners[:, :, 0] @ shape
            bt_d = np.transpose(b, (0, 2, 1)) @ stiff
            k_el += (det * scale)[:, None, None] * (bt_d @ b)
            f_el += (det * scale * in_shell)[:, None] * (bt_d @ free_strain)

    dofs = np.zeros((n_el, 10), dtype=int)
    dofs[:, 0:8:2], dofs[:, 1:8:2] = 2 * connect, 2 * connect + 1
    dofs[:, 8], dofs[:, 9] = n_dof, n_dof + 1
    rows = np.repeat(dofs, 10, axis=1).ravel()
    cols = np.tile(dofs, (1, 10)).ravel()
    size = n_dof + 2
    matrix = coo_matrix((k_el.ravel(), (rows, cols)), (size, size)).tocsc()
    load = np.bincount(dofs.ravel(), f_el.ravel(), minlength=size)

    # remove rigid motion in the plane: hold the centre and one rotation
    centre = int(np.argmin(np.hypot(nodes[:, 0], nodes[:, 1])))
    back = int(np.argmin(np.hypot(nodes[:, 0] + 1, nodes[:, 1])))
    held = [2 * centre, 2 * centre + 1, 2 * back + 1]
    free = np.setdiff1d(np.arange(n_dof), held)
    ends = [n_dof, n_dof + 1]
    k_free = matrix[free][:, free].tocsc()
    k_mix = matrix[free][:, ends].toarray()
    k_ends = matrix[ends][:, ends].toarray()
    solved = splu(k_free).solve(np.column_stack([k_mix, load[free]]))
    reduced = k_ends - k_mix.T @ solved[:, :2]
    return np.linalg.solve(reduced, load[ends] - k_mix.T @ solved[:, 2])[1]


def compliance_111(c11, c12, c44):
    """6x6 compliance (Mandel form) of a cubic crystal with z along <111>."""
    axes = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], dtype=float)
    axes /= np.linalg.norm(axes, axis=1)[:, None]
    d = np.eye(3)
    tensor = (c12 * np.einsum('ij,kl->ijkl', d, d)
              + c44 * (np.einsum('ik,jl->ijkl', d, d)
                       + np.einsum('il,jk->ijkl', d, d))
              + (c11 - c12 - 2 * c44)
              * np.einsum('im,jm,km,lm->ijkl', axes, axes, axes, axes))
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    factor = [1, 1, 1, np.sqrt(2), np.sqrt(2), np.sqrt(2)]
    c = np.array([[factor[m] * factor[n] * tensor[pairs[m] + pairs[n]]
                   for n in range(6)] for m in range(6)])
    return np.linalg.inv(c)


# ---- thin-shell limit and first correction, from the true section ----
small = 1e-4
eps0_small, kappa_small = beam_response(small)
limit_ratio = kappa_small / (2 * small)
slope = (1 - limit_ratio) / small
neutral = -eps0_small / kappa_small
crest = (eps0_small + kappa_small) / small
assert abs(limit_ratio - 1) < 3e-4        # remainder is of order t/R
assert abs(slope - 14 / (3 * np.pi)) < 2e-3
assert abs(neutral + 1 / np.pi) < 1e-3
assert abs(crest - (2 + 2 / np.pi)) < 2e-3

# ---- example inputs: rough typical material values, chosen geometry ----
radius, thick, length = 40.0, 3.0, 3000.0            # nm
zinc = 0.20
a_cdte, a_znte = 0.648, 0.610                        # nm
c_cdte = np.array([53.0, 37.0, 20.0])                # GPa: C11, C12, C44
c_znte = np.array([71.0, 41.0, 31.0])                # GPa
alpha_cdte, alpha_znte = 5e-6, 8e-6                  # 1/K
heating = 300.0                                      # K above room temperature
surface_difference = 0.1                             # N/m, assumed

a_shell = (1 - zinc) * a_cdte + zinc * a_znte
misfit = (a_shell - a_cdte) / a_cdte
tau = thick / radius
s_core = compliance_111(*c_cdte)
s_shell = compliance_111(*((1 - zinc) * c_cdte + zinc * c_znte))
for s in (s_core, s_shell):
    assert abs(s[2, 0] - s[2, 1]) < 1e-12
    assert np.max(np.abs(s[2, 3:])) < 1e-12
young_core, young_shell = 1 / s_core[2, 2], 1 / s_shell[2, 2]
nu = -s_core[2, 0] / s_core[2, 2]
modulus_ratio = young_shell / young_core

# ---- in-plane stresses leave the curvature alone when moduli are equal ----
eps0_beam, kappa_beam = beam_response(tau)
fe_axial = finite_element_curvature(tau, 1.0, nu, (0, 0, 1))
fe_full = finite_element_curvature(tau, 1.0, nu, (1, 1, 1))
assert abs(fe_axial / kappa_beam - 1) < 0.01      # mesh error allowance
assert abs(fe_full / kappa_beam - 1) < 0.01
fe_contrast = finite_element_curvature(tau, modulus_ratio, nu, (1, 1, 1))

# ---- example results ----
kappa = 2 * misfit * thick / radius**2               # 1/nm, signed
bend = abs(kappa)
tip_angle = bend * length
tip_shift = (1 - np.cos(tip_angle)) / bend
mean_strain = 2 * misfit * tau / np.pi
crest_strain = mean_strain + kappa * radius
back_strain = mean_strain - kappa * radius
kappa_finite = abs(misfit) * kappa_beam / radius
kappa_contrast = abs(misfit) * fe_contrast / radius

# surface-stress difference between the two halves (1 N/m = 1 GPa nm)
surface_moment = quad(lambda p: surface_difference * radius**2 * np.cos(p),
                      -np.pi / 2, np.pi / 2)[0]
kappa_surface = surface_moment / (young_core * np.pi * radius**4 / 4)
thermal_change = zinc * (alpha_znte - alpha_cdte) * heating / abs(misfit)
flux_loss = 1 - np.cos(tip_angle)

# misfit dislocation, per length: isotropic illustration with a hypothetical
# axial Burgers component burgers/2. On a <111> wire, a/2<110> vectors have an
# axial component of zero or sqrt(2/3)*burgers; the latter releases more energy.
burgers = a_cdte / np.sqrt(2)
shear = young_core / (2 * (1 + nu))
to_ev = 1e-18 / constants.e                          # GPa nm^3 to eV
released = young_core * abs(misfit) / (1 - nu) * burgers / 2 * thick * to_ev
line_cost = (shear * burgers**2 / (4 * np.pi * (1 - nu))
             * (np.log(thick / burgers) + 1) * to_ev)

print("TESTS")
print(f"curvature / (2et/R^2) at t/R = {small:.0e}: {limit_ratio:.6f}")
print(f"first correction coefficient, from section: {slope:.4f}")
print(f"first correction coefficient, 14/(3 pi): {14 / (3 * np.pi):.4f}")
print(f"zero-strain line x/R, from section: {neutral:.4f}")
print(f"zero-strain line x/R, -1/pi: {-1 / np.pi:.4f}")
print(f"crest strain/(e t/R), from section: {crest:.4f}")
print(f"crest strain/(e t/R), 2+2/pi: {2 + 2 / np.pi:.4f}")
print(f"kappa R/e at example t/R, beam balance: {kappa_beam:.5f}")
print(f"kappa R/e, finite elements, axial misfit: {fe_axial:.5f}")
print(f"kappa R/e, finite elements, full misfit: {fe_full:.5f}")
print(f"biaxial factor 1/(1-nu) that does not appear: {1 / (1 - nu):.3f}")
print("EXAMPLE INPUTS")
print(f"core radius: {radius:.0f} nm")
print(f"shell crest thickness: {thick:.0f} nm")
print(f"wire length: {length:.0f} nm")
print(f"zinc fraction in shell: {zinc:.2f}")
print(f"lattice constants CdTe, ZnTe: {a_cdte:.3f}, {a_znte:.3f} nm")
print(f"CdTe C11, C12, C44: {c_cdte[0]:.0f}, {c_cdte[1]:.0f}, "
      f"{c_cdte[2]:.0f} GPa")
print(f"ZnTe C11, C12, C44: {c_znte[0]:.0f}, {c_znte[1]:.0f}, "
      f"{c_znte[2]:.0f} GPa")
print(f"expansion CdTe, ZnTe: {alpha_cdte:.0e}, {alpha_znte:.0e} 1/K")
print("EXAMPLE RESULTS (THIN-SHELL LIMIT)")
print(f"shell lattice constant: {a_shell:.4f} nm")
print(f"misfit e: {100 * misfit:.3f} %")
print(f"t/R: {tau:.4f}")
print(f"signed curvature 2et/R^2: {kappa:.3e} 1/nm")
print(f"bend radius: {1 / bend:.0f} nm = {1e-3 / bend:.1f} um")
print(f"tip angle: {np.degrees(tip_angle):.2f} degrees")
print(f"tip deflection: {tip_shift:.0f} nm")
print(f"mean axial strain eps0: {100 * mean_strain:.4f} %")
print(f"core strain at crest: {100 * crest_strain:.3f} %")
print(f"core strain at back: {100 * back_strain:.3f} %")
print(f"elastic shell strain at crest: {100 * (crest_strain - misfit):.3f} %")
print("NEGLECTED EFFECTS")
print(f"curvature, finite thickness: {kappa_finite:.3e} 1/nm")
print(f"change from finite thickness: {100 * (kappa_finite / bend - 1):.1f} %")
print(f"first-order estimate of it: {-100 * 14 * tau / (3 * np.pi):.1f} %")
print(f"Young's modulus <111>, core: {young_core:.1f} GPa")
print(f"Young's modulus <111>, shell: {young_shell:.1f} GPa")
print(f"Poisson ratio <111>, core: {nu:.3f}")
print(f"change from modulus contrast, isotropic model: {100 * (fe_contrast / fe_full - 1):.1f} %")
print(f"curvature, thickness and contrast: {kappa_contrast:.3e} 1/nm")
print(f"bend radius, thickness and contrast: {1e-3 / kappa_contrast:.1f} um")
print(f"assumed surface-stress difference: {surface_difference:.1f} N/m")
print(f"its curvature: {kappa_surface:.2e} 1/nm")
print(f"its share of 2et/R^2: {100 * kappa_surface / bend:.1f} %")
print(f"misfit change for {heating:.0f} K heating: {100 * thermal_change:.1f} %")
print(f"side-flux loss at tilted tip: {100 * flux_loss:.2f} %")
print(f"dislocation, energy released if half of b were axial: {released:.2f} eV/nm")
print(f"dislocation, line energy of an isotropic pure edge: {line_cost:.2f} eV/nm")
assert released < line_cost     # illustration only; coherence is not established
print("finished without a failed check")
```

Running it gives:

```
TESTS
curvature / (2et/R^2) at t/R = 1e-04: 0.999851
first correction coefficient, from section: 1.4853
first correction coefficient, 14/(3 pi): 1.4854
zero-strain line x/R, from section: -0.3183
zero-strain line x/R, -1/pi: -0.3183
crest strain/(e t/R), from section: 2.6362
crest strain/(e t/R), 2+2/pi: 2.6366
kappa R/e at example t/R, beam balance: 0.13422
kappa R/e, finite elements, axial misfit: 0.13421
kappa R/e, finite elements, full misfit: 0.13421
biaxial factor 1/(1-nu) that does not appear: 1.420
EXAMPLE INPUTS
core radius: 40 nm
shell crest thickness: 3 nm
wire length: 3000 nm
zinc fraction in shell: 0.20
lattice constants CdTe, ZnTe: 0.648, 0.610 nm
CdTe C11, C12, C44: 53, 37, 20 GPa
ZnTe C11, C12, C44: 71, 41, 31 GPa
expansion CdTe, ZnTe: 5e-06, 8e-06 1/K
EXAMPLE RESULTS (THIN-SHELL LIMIT)
shell lattice constant: 0.6404 nm
misfit e: -1.173 %
t/R: 0.0750
signed curvature 2et/R^2: -4.398e-05 1/nm
bend radius: 22737 nm = 22.7 um
tip angle: 7.56 degrees
tip deflection: 198 nm
mean axial strain eps0: -0.0560 %
core strain at crest: -0.232 %
core strain at back: 0.120 %
elastic shell strain at crest: 0.941 %
NEGLECTED EFFECTS
curvature, finite thickness: 3.936e-05 1/nm
change from finite thickness: -10.5 %
first-order estimate of it: -11.1 %
Young's modulus <111>, core: 51.8 GPa
Young's modulus <111>, shell: 57.0 GPa
Poisson ratio <111>, core: 0.296
change from modulus contrast, isotropic model: 8.3 %
curvature, thickness and contrast: 4.261e-05 1/nm
bend radius, thickness and contrast: 23.5 um
assumed surface-stress difference: 0.1 N/m
its curvature: 3.07e-06 1/nm
its share of 2et/R^2: 7.0 %
misfit change for 300 K heating: 1.5 %
side-flux loss at tilted tip: 0.87 %
dislocation, energy released if half of b were axial: 3.70 eV/nm
dislocation, line energy of an isotropic pure edge: 8.53 eV/nm
finished without a failed check
```
